# Why Localized Wannier Functions of a Z2 Insulator Cannot Be Time-Reversed Pairs

## Two sets of functions for one set of bands

A four-band model of a two-dimensional topological insulator has two occupied bands. One choice of Wannier functions has a total spread of 0.1914 nm² on meshes of 80×80, 160×160 and 320×320 wave vectors. Another choice, spanning the same occupied space, gives 0.453, 0.509 and 0.565 nm². The second set consists of time-reversed pairs, and each doubling of the mesh adds about 0.056 nm². The Hamiltonian is the same, so the difference comes from the choice of functions. The question is whether pairing forces it.

Three things have to be separated: what localization needs, what time-reversal symmetry supplies, and what pairing demands in addition.

## What localization needs

Consider independent electrons in a periodic crystal with finite-range hopping, a gap and two occupied bands. Wave vectors $k=(k_1,k_2)$ are in reduced units, with period 1. Let $u(k)$ be the matrix whose columns $u_1,u_2$ are an orthonormal, periodic basis of the occupied space, called a frame. The Wannier function of cell $R$ has in cell $r$ the amplitude

$$w_n(R;r)=\int d^2k\,e^{2\pi i k\cdot(r-R)}\,u_n(k).$$

If $u_n$ is analytic, the integration path can be shifted to complex $k$, and the amplitude decays exponentially. If $u_n$ has a phase vortex, the decay is only algebraic. The question is therefore whether an analytic periodic frame exists.

## What the symmetry supplies

Time reversal $\theta$ is antiunitary with $\theta^2=-1$, and it maps occupied states at $k$ to occupied states at $-k$. Define

$$A_j=-i\,\mathrm{tr}\,u^\dagger\partial_j u,\qquad F=\partial_1A_2-\partial_2A_1,\qquad C=\frac1{2\pi}\int F\,d^2k .$$

From a local frame $u$, form $v(q)=\theta u(-q)$. Differentiation brings a minus sign and antiunitarity a complex conjugation:

$$\mathrm{tr}\,v^\dagger\partial_j v\,(q)=-\left[\mathrm{tr}\,u^\dagger\partial_j u\right]^*(-q).$$

The trace is imaginary, so the two signs cancel and $A^v(q)=A^u(-q)$. Taking the curl gives one more sign. Since $F$ does not depend on the frame, $F(q)=-F(-q)$ and $C=0$.

This is enough for localization. On the line $k_2=0$ a smooth periodic frame exists: transport a frame along $k_1$ and spread the final constant unitary mismatch over the line. Next transport it in $k_2$ with $\tilde u^\dagger\partial_2\tilde u=0$. After one period

$$\tilde u(k_1,k_2+1)=\tilde u(k_1,k_2)\,V(k_1).$$

Here $A_2=0$, so

$$2\pi C=-\int dk_1\,[A_1(k_1,1)-A_1(k_1,0)]=-\int dk_1\,\partial_1\arg\det V .$$

Because $C=0$, $\det V$ does not wind. Write $V=\mathrm{diag}(\det V,1)\,V'$ with $V'$ in SU(2). The first factor contracts because its phase does not wind. The second contracts because SU(2) is a three-dimensional sphere. Hence there is a smooth family $V_s(k_1)$, equal to 1 for $s$ near 0 and to $V$ for $s$ near 1. The frame $\tilde u\,V_{k_2}^{-1}$ is smooth and periodic.

To make it analytic, approximate it by a finite Fourier series $T(k)$, project with the occupied projector $P(k)$, which the gap makes analytic, and orthonormalize:

$$u=PT\,(T^\dagger PT)^{-1/2}.$$

For a close approximation $T^\dagger PT$ is invertible, so $u$ is analytic. Exponentially localized functions therefore exist for either value of the Z2 index. If the symmetry is broken and $C\neq0$, this construction fails at the mismatch $V$.

## What pairing demands in addition

Pairing means $\theta w_1(R)=w_2(R)$ and $\theta w_2(R)=-w_1(R)$. A function cannot be its own partner: $\theta w=e^{i\alpha}w$ would give $\theta^2w=w$. A partner labelled by a shifted cell can be relabelled. In $k$ space,

$$\theta u(k)=u(-k)J,\qquad J=\begin{pmatrix}0&-1\\1&0\end{pmatrix}.$$

On the half zone $0\le k_2\le\frac12$, choose smooth paired frames on the two boundary lines, each of which $k\to-k$ maps to itself. Such frames exist: take a pair $u_1,\ u_2=\theta u_1$ at $k_1=0$ and another at $k_1=\frac12$, join them smoothly in between, using transported frames near both ends, and obtain the other half of the line by applying $\theta$. The index is

$$\nu=\frac1{2\pi}\left[\oint A-\int F\right]\bmod 2 .$$

The bracket is a multiple of $2\pi$: a smooth frame over the half zone makes it vanish by Stokes' theorem, and a change to the boundary frames adds whole windings.

It must also be shown that the choice of paired frame does not matter. Two such frames are related by $u'=uU$, and pairing of both requires

$$U(-k)=J\,U(k)^*J^{-1},\qquad \det U(-k)=[\det U(k)]^* .$$

At a momentum with $k=-k$ up to a period, $UJ=JU^*$. Multiplying by $U^{-1}=(U^*)^T$ gives

$$J=(U^*)^TJ\,U^*=\det(U^*)\,J,$$

so $\det U=1$ there. Between two such points on a line, $\arg\det U$ changes by $2\pi n$. The mirrored half of the line contributes the same amount. The total, $4\pi n$, does not alter $\nu$ modulo 2.

Now suppose that a smooth paired frame exists on the whole zone. Stokes' theorem gives $\oint A=\int F$, hence $\nu=0$. For odd $\nu$, localized paired functions are impossible, because exponential decay would make the frame smooth.

The converse also holds. Relative to a smooth frame on the half zone, the paired boundary frames have windings whose difference equals $\nu$ modulo 2. If it is even, multiplying one boundary frame by $e^{2\pi i n k_1}$, which preserves pairing and adds winding $2n$, removes the difference. The frames can then be joined through the half zone and reflected by $\theta$. Using transported frames near the boundary lines keeps the join smooth, and projection from paired finite series makes it analytic.

## The obstruction as a vortex

In practice one projects trial orbitals $T$. With a local smooth frame $v$, let $S=v^\dagger T$. The orthonormalized frame differs from $v$ by a unitary with phase $\arg\det S$, so

$$A^u=A^v+\nabla\arg\det S .$$

Cut small discs around the zeros of $\det S$. Stokes' theorem then gives $\oint A-\int F=2\pi\sum_i m_i$, where $m_i$ are the vortex numbers in the half zone. Paired trials give a paired frame, so $\sum_i m_i=\nu$ modulo 2. For odd $\nu$ at least one zero must remain, whatever paired trials are used.

The example is the Kane–Mele honeycomb model with lattice constant $a=0.54$ nm, hopping $t=0.8$ eV, spin-orbit hopping $\lambda=0.08$ eV, Rashba hopping $\lambda_R=0.03$ eV and sublattice energies $\pm v$, $v=0.05$ eV. Diagonalization on a mesh and the flow of hybrid Wannier centres, which are phases of transport loops along $k_1$, give $\nu=1$. Changing only the staggering to $v=0.6$ eV gives $\nu=0$.

Twenty random paired trial sets, each extending over three cells, were projected on a 40×40 mesh. All twenty gave an odd half-zone vortex sum for $v=0.05$ eV, and none did for $v=0.6$ eV.

## A set that escapes

First set $\lambda_R=0$. For spin $s=\pm1$, in the basis $(A,B)$,

$$H_s=\begin{pmatrix}v+sg&f\\f^*&-v-sg\end{pmatrix},\qquad f=-t\,(1+e^{-2\pi ik_1}+e^{-2\pi ik_2}),$$

$$g=2\lambda[\sin2\pi k_1-\sin2\pi k_2-\sin2\pi(k_1-k_2)].$$

Let $E_s=\sqrt{|f|^2+(v+sg)^2}$, $\cos\theta_s=(v+sg)/E_s$ and $f=|f|e^{-i\varphi}$. The occupied vector is $(-e^{-i\varphi}\sin\frac{\theta_s}2,\ \cos\frac{\theta_s}2)$.

Choose the trials $|A,+x\rangle$ and $|B,-x\rangle$, with spins along $\pm x$. They sit on different sites and are not a reversed pair. Their overlap matrix is

$$S=\frac1{\sqrt2}\begin{pmatrix}-e^{i\varphi}\sin\frac{\theta_\uparrow}2&\cos\frac{\theta_\uparrow}2\\-e^{i\varphi}\sin\frac{\theta_\downarrow}2&-\cos\frac{\theta_\downarrow}2\end{pmatrix},\qquad |\det S|=\frac12\sin\frac{\theta_\uparrow+\theta_\downarrow}2 .$$

A zero needs both angles equal to 0 or both equal to $\pi$. That requires $f=0$, which occurs at the corners K and K′, where $g=\pm3\sqrt3\lambda=\pm0.416$ eV. For $|v|<3\sqrt3\lambda$, the topological range, the two spins have opposite signs of $v+sg$ there. One angle is 0, the other is $\pi$, and $|\det S|=\frac12$. There is no zero anywhere.

The paired trials $|B\uparrow\rangle,|B\downarrow\rangle$ instead give

$$|\det S|=\cos\frac{\theta_\uparrow}2\cos\frac{\theta_\downarrow}2,$$

which vanishes at both corners. One spin's occupied state lies entirely on A there, where the trials have no weight.

With Rashba coupling restored, the smallest $|\det S|$ on a 60×60 mesh containing K is 0.4955 for the unpaired trials and zero to rounding for the pair. At the corner with $g>0$ the occupied states are $A\downarrow$ and $B\uparrow$. The Rashba term on a bond is $i\lambda_R(\sigma_x d_y-\sigma_y d_x)$, with $d$ the unit vector from A to B, the second lattice vector turned by $+60^\circ$ from the first, and B at one third of their sum. Summing the three Rashba bonds couples these two states with strength $3\lambda_R=0.09$ eV and leaves the space they span unchanged, so the zero survives. With the opposite sign of $\lambda$ the coupling joins the two empty states instead: the gap is the same, but the occupied levels at K split by only $2v$.

The same coupling fixes the gap at K. The upper occupied level is $-3\sqrt3\lambda+\sqrt{v^2+9\lambda_R^2}$ and the lowest empty one is $3\sqrt3\lambda-v$. Their difference is

$$0.831-0.050-0.103=0.678\ \text{eV},$$

equal to the smallest direct gap on the mesh.

The limit $v=\lambda_R=0$ shows the localization directly. Both spins then have the same $E$, and $P=\frac12(1-H/E)$. Between the trials, the $g$ term vanishes because $\langle\pm x|\sigma_z|\pm x\rangle=0$, and the $f$ term because $\langle+x|-x\rangle=0$. Hence $T^\dagger PT=\frac12$ and $u=\sqrt2\,PT$. Half the weight stays on the home orbital, since the amplitude there is $\sqrt2\cdot\frac12$.

The decay is set by the complex wave vectors where $E^2=0$. Solving for complex $k_1$ at real $k_2$ gives an amplitude decay length of 0.873 nm, measured perpendicular to the rows of cells. A fit to the computed tail, allowing for the power-law prefactor of a square-root branch point, gives 0.867 nm.

## The price of insisting on pairs

Return to the full example. At each corner one channel of the paired frame carries a factor $e^{\pm i\varphi_q}$, where $\varphi_q$ is the polar angle of the Cartesian displacement $q$ from the corner. Threefold symmetry makes the winding isotropic at leading order. With cell area $\mathcal A$ and position acting as a $q$ derivative, the vortex contributes to the spread

$$\frac{\mathcal A}{4\pi^2}\int d^2q\,|\nabla e^{i\varphi_q}|^2=\frac{\mathcal A}{2\pi}\int\frac{dq}{q}.$$

The mesh spacing cuts this off at small $q$, so each doubling adds $\mathcal A\ln2/(2\pi)$. Two vortices give

$$\Delta\Omega=\frac{\mathcal A\ln2}{\pi}=\frac{0.2525\times0.693}{3.142}=0.0557\ \text{nm}^2 .$$

The last doubling gave 0.0554 nm². On an infinite mesh the spread diverges.

The Fourier transform of the vortex has magnitude $\mathcal A/(2\pi r^2)$. Summing its square over cells beyond $r$ gives the weight

$$\int_r^\infty\frac{2\pi r'dr'}{\mathcal A}\,\frac{\mathcal A^2}{4\pi^2r'^4}=\frac{\mathcal A}{4\pi r^2}.$$

At 10 nm this is $2.0\times10^{-4}$, and the computed weight is also $2.0\times10^{-4}$. The unpaired function has $6\times10^{-12}$ beyond the same radius.

In the ordinary phase, the pair on B has a finite total spread of 0.091 nm². Pairing in itself therefore does not delocalize; pairing with odd $\nu$ does.

## The price of giving pairs up

The unpaired functions are centred on A and B to within about $10^{-5}$ nm, and these sites are 0.312 nm apart. Time reversal does not move a charge centre, so the reversed $w_1$ is centred on A and cannot be $w_2$. It still lies in the occupied space, but as a combination of many functions.

In the limit $v=\lambda_R=0$, its components at wave vector $k$ are $-g/E$ in the first family and $-f^*/E$ in the second. Their squares add to 1. The home component is the zone average of the odd function $g/E$ and vanishes. Rotation about the A site groups all other components into equal triples, so no single Wannier function can carry more than one third. In the full example the families carry 8% and 92%, and the largest single weight is 27%.

This matters for effective Hamiltonians. In a paired basis each hopping matrix satisfies $h(R)=J\,h(R)^*J^{-1}$ separately, so cutting the range preserves Kramers doublets. In the unpaired basis the symmetry relates hoppings at different distances, and a cut breaks it. The table gives errors in meV on the 80×80 mesh; the last two columns are the largest errors of the occupied bands. The range is the distance between cells. Measured between the centres of the unpaired functions instead, the Kramers splittings become 32, 9.0, 0.60 and 0.045 meV and the unpaired band errors 129, 30, 2.8 and 0.28 meV, which leaves the comparison below unchanged.

| Range (nm) | Kramers splitting, unpaired | Band error, unpaired | Band error, paired |
|---|---|---|---|
| 1 | 58 | 142 | 113 |
| 2 | 13 | 30 | 67 |
| 4 | 0.94 | 3.0 | 49 |
| 6 | 0.045 | 0.32 | 45 |

At 1 nm the paired basis has the smaller band error. From 2 nm on, the unpaired one is better and converges quickly.

The largest paired error levels off instead of going to zero, and it has an identifiable source. Near K the 0.09 eV coupling between the occupied states acquires the vortex phase. A finite Fourier sum is continuous and, with a threefold-symmetric cut, gives zero for this coupling at K. The levels there then split by $\pm v$ instead of $\pm\sqrt{v^2+9\lambda_R^2}$, an error of $103-50=53$ meV from the missing coupling. At K itself the error is 51 meV for a 6 nm range and 52 meV for 20 nm. The 80×80 mesh does not contain K, so the table shows a smaller 45 meV; a 90×90 mesh, which contains K, gives about 51 meV from 4 to 6 nm.

For this model, then, a range of 4 nm or more favours the unpaired basis if a Kramers splitting below 1 meV is acceptable. If pairing is to guarantee exact doublets at any range, the occupied bands alone do not offer a localized basis that does so.

## Beside a real material

The parameters lie in the rough regime of bismuthene on SiC, whose gap is roughly 0.8 eV. The staggering is not typical of that material; it was included to remove a symmetry between the sublattices. The model's valence splitting at K, $2\times0.103=0.21$ eV, is also low: the real one is roughly 0.4 eV.

The low-energy orbitals of bismuthene are $p_x$ and $p_y$, not one orbital per site. An eight-band model with $\sigma$ and $\pi$ hoppings of 2.0 and −0.2 eV and on-site spin-orbit coupling of 0.4 eV has a direct gap of 0.80 eV and again $\nu=1$. Four of its bands are occupied, so $J$ consists of two diagonal blocks. The Pfaffian identity $\mathrm{Pf}(M^TJM)=\det M\,\mathrm{Pf}\,J$ with $M=U^*$ again gives $\det U=1$ where $k=-k$, and the proof that odd $\nu$ forbids localized pairs carries over. The obstruction therefore survives this change, while spreads and truncation errors would have to be recomputed.

The spread also needs a correction for the extent of the orbitals, which the model treats as points. A restricted open-shell Hartree–Fock calculation of the Bi atom, with a scalar-relativistic effective core potential and no spin-orbit coupling, unchanged to the digits shown from a double-zeta to a quadruple-zeta basis, gives an in-plane $\langle x^2+y^2\rangle$ of 0.023 nm² for a $p_x$ orbital. Two functions gain about 0.046 nm², or 24% of the unpaired spread, if overlaps between sites are neglected. This finite addition cannot cure the logarithmic divergence.

Devices also depart from zero temperature and zero field:

- At 300 K the factor $e^{-E_g/2k_BT}$ is $2\times10^{-6}$.
- At 1 MV/cm a two-band Dirac estimate gives an interband tunnelling probability of $6\times10^{-5}$ per passage through the gap. This is an order of magnitude only: following the four-band model in time through K at this field gives about $2\times10^{-5}$.
- A magnetic field of 1 T, with $g=2$, gives a Zeeman splitting of 0.12 meV, about 0.02% of the gap.

The Zeeman term is small but different in kind, because it breaks $\theta$. Reversed partners then need not lie in the occupied space, and the pairing question loses its exact meaning. Localized unpaired functions remain as long as the gap stays open, since $C$ cannot change without a closing. The orbital effect of the magnetic field, disorder, correlation, phonons and substrate bands are outside these estimates.
